# Perfect roughness and the two viscosities of a rough-sphere gas

**Student:** Pidduck's formulas for a dilute gas of perfectly rough spheres are

$$\eta_r=\frac{15}{8\sigma^2}\sqrt{\frac{mk_BT}{\pi}}\,\frac{(1+q)^2}{6+13q},\qquad \kappa_r=\frac{1}{32\sigma^2}\sqrt{\frac{mk_BT}{\pi}}\,\frac{(1+q)^2}{q},$$

with mass $m$, diameter $\sigma$, moment of inertia $I$ and $q=4I/(m\sigma^2)$. Why should I believe in "perfectly rough"?

**Lecturer:** Let's find where it enters. Let $\mathbf e$ be the unit vector from the centre of sphere 1 to that of sphere 2, and $\mathbf g=\mathbf c_1-\mathbf c_2$. The surfaces touch with relative velocity

$$\mathbf V=\mathbf g+\mathbf s,\qquad \mathbf s=\tfrac{\sigma}{2}(\boldsymbol\omega_1+\boldsymbol\omega_2)\times\mathbf e .$$

Perfect roughness is the single statement $\mathbf V'=-\mathbf V$, with primes for values after the collision. An impulse $\mathbf J$ on sphere 1, and $-\mathbf J$ on sphere 2, changes $\mathbf V$ by $(2/m)[\mathbf J_n+(1+1/q)\mathbf J_t]$, where $n$ and $t$ mark the parts along and across $\mathbf e$. Hence

$$\mathbf g'=\mathbf g-2(\mathbf g_n+b\mathbf V_t),\qquad b=\frac{q}{1+q}.$$

A smooth collision has $\mathbf J_t=0$, which is the same formula with $b=0$.

**Student:** Then soften it: let the tangential part reverse incompletely, $\mathbf V_t'=-\beta\mathbf V_t$ with $|\beta|<1$.

**Lecturer:** That loses energy. The total energy changes by $\tfrac12\mathbf J\cdot(\mathbf V+\mathbf V')$, which becomes $-mb(1-\beta^2)V_t^2/4$. To keep the collisions elastic, I let each one be smooth with probability $\varepsilon$ and rough with probability $1-\varepsilon$, independent of the velocities. Pidduck's case is $\varepsilon=0$.

## Bulk viscosity

**Student:** And what does $\varepsilon$ do to $\kappa$?

**Lecturer:** Take Maxwellian velocities at temperature $T_t$ and Maxwellian spins at $T_r$. A rough collision changes the translational energy of the pair by

$$\Delta E=\tfrac m4(g'^2-g^2)=m\,(b^2V_t^2-b\,\mathbf g_t\cdot\mathbf V_t).$$

Averaged over collisions, $\langle g_t^2\rangle=4k_BT_t/m$, $\langle s^2\rangle=4k_BT_r/(mq)$ and $\langle\mathbf g_t\cdot\mathbf s\rangle=0$. Therefore

$$\langle\Delta E\rangle=-\frac{4q}{(1+q)^2}\,k_B(T_t-T_r).$$

A smooth collision transfers nothing. With number density $n$, each molecule collides at the rate $\nu=4n\sigma^2\sqrt{\pi k_BT/m}$, so there are $n\nu/2$ collisions per volume and time. In a gas expanding at the small, steady rate $D=\nabla\cdot\mathbf u$,

$$\dot T_t=-\frac{2}{3}\,DT-\lambda(T_t-T_r),\qquad \dot T_r=\lambda(T_t-T_r),\qquad \lambda=\frac{4\nu(1-\varepsilon)q}{3(1+q)^2}.$$

**Student:** So the translational temperature lags behind?

**Lecturer:** It runs ahead: expansion cools translation first. The difference settles at $T_t-T_r=-TD/(3\lambda)$. Translation and rotation have equal heat capacities, so the common temperature is $T=(T_t+T_r)/2$, and the pressure is

$$nk_BT_t=nk_BT-\kappa D,\qquad \kappa=\frac{nk_BT}{6\lambda}=\frac{\kappa_r}{1-\varepsilon}.$$

Setting $\varepsilon=0$ returns Pidduck's $\kappa_r$. The first correction is $\kappa\approx\kappa_r(1+\varepsilon)$.

## Shear viscosity

**Student:** Surely $\eta$ moves by a similar amount. The same collisions are being altered.

**Lecturer:** Let's calculate it. In a uniform shear flow, take the lowest trial function $f=f_0(1+a\,c_xc_y)$, with $\mathbf c$ measured from the flow velocity and the spins Maxwellian. The stress is $P_{xy}=nma(k_BT/m)^2$. Collisions leave the centre-of-mass velocity of a pair alone, so

$$\dot P_{xy}\big|_{\rm coll}=\frac{n\nu ma}{8}\,\big\langle(g'_xg'_y-g_xg_y)\,g_xg_y\big\rangle .$$

Averaging over orientations turns the bracket into $S/10$, with

$$S=\big\langle(\mathbf g'\cdot\mathbf g)^2-\frac{g^2g'^2}{3}-\frac{2(g^2)^2}{3}\big\rangle .$$

**Student:** With the collision weighting included?

**Lecturer:** Yes. It puts an extra factor $g_n$ into the distribution of the normal component. In units where $4k_BT/m=1$, and with $c=1-2b$, the three averages are

- $\langle(\mathbf g'\cdot\mathbf g)^2\rangle=2(1-c+c^2+b^2/q)$
- $\langle g^2g'^2\rangle=3(1+c^2)+8\,b^2/q$
- $\langle g^4\rangle=6$

Their combination is

$$S=-4+4b^2-\frac{2b^2}{3q}=-\frac{2}{3}\,\frac{6+13q}{(1+q)^2}.$$

In these units $P_{xy}=nma/16$, so the stress decays at the rate $-\nu S/5$, which gives

$$\nu_r=\frac{2\nu}{15}\,\frac{6+13q}{(1+q)^2}\quad\text{(rough)},\qquad \nu_s=\frac{4\nu}{5}\quad\text{(smooth, } b=0).$$

In steady shear, $nk_BT\,du_x/dy=-\nu_\eta P_{xy}$, and $P_{xy}=-\eta\,du_x/dy$ defines $\eta$. So $\eta=nk_BT/\nu_\eta$, where the mixture has $\nu_\eta=(1-\varepsilon)\nu_r+\varepsilon\nu_s$. To first order,

$$\eta\approx\eta_r\left[1+\varepsilon\,\frac{q(1-6q)}{6+13q}\right].$$

**Student:** The correction vanishes at $q=1/6$!

**Lecturer:** Yes. There, rough and smooth collisions destroy shear stress at equal rates. Below that value of $q$, some smoothness raises $\eta$; above it, smoothness lowers $\eta$. The ratio of the viscosities becomes

$$\frac{\kappa}{\eta}=\frac{1}{10q}\,\frac{6+13q}{6}+\frac{\varepsilon}{1-\varepsilon}\,\frac{(1+q)^2}{10q},$$

and its first correction is the last term with $\varepsilon/(1-\varepsilon)$ replaced by $\varepsilon$.

## Spheres with the mass of SF₆

**Student:** Give me numbers for SF₆ at 300 K.

**Lecturer:** For a model of it. I take the molecular mass 146.06 amu and assume $\sigma=$ 0.5 nm, $q=$ 0.2 and $\varepsilon=$ 0.1. The model stores energy in translation and rotation, with no vibration.

| Quantity | Perfectly rough | With smooth collisions | Change |
|---|---:|---:|---:|
| $\eta$ (Pa s) | 2.25 × 10⁻⁵ | 2.24 × 10⁻⁵ | −0.0465 % |
| $\kappa$ (Pa s) | 1.61 × 10⁻⁵ | 1.79 × 10⁻⁵ | 11.1 % |
| $\kappa/\eta$ | 0.717 | 0.797 | 11.2 % |

The table uses the full dependence on $\varepsilon$. The first-order formulas give changes of −0.0465 % for $\eta$, 10.0 % for $\kappa$ and 10.0 % for the ratio.

**Student:** But you assumed $\varepsilon$, and out came roughly $\varepsilon$. That's circular.

**Lecturer:** For the size of the shift in $\kappa$, you are right: it is $\varepsilon/(1-\varepsilon)$, whatever $\sigma$ and $q$ are. The calculation doesn't tell you how smooth SF₆ is. What it does tell you is how differently the two coefficients respond. In this model the relative change in $\eta$ is less than a hundredth of the change in $\kappa$.

**Student:** So an agreeable shear viscosity wouldn't vouch for the bulk viscosity?

**Lecturer:** Not in this model. Near $q=1/6$, $\eta$ carries almost no information about $\varepsilon$, while $\kappa$ depends on it directly. Push $\varepsilon$ towards 1 and the contrast becomes complete: $\eta$ tends to the finite smooth-sphere value

$$\eta_s=\frac{5}{16\sigma^2}\sqrt{\frac{mk_BT}{\pi}},$$

whereas $\kappa$ grows without bound, because the collisions that share energy between translation and rotation disappear.